# Restricted paths for fermions: three electrons on four quantum dots

## 1. The general identity

Take $N$ spin-polarised fermions of mass $m$ with configuration $R=(\mathbf r_1,\dots,\mathbf r_N)$ and Hamiltonian $H=-\lambda\nabla^2+V(R)$, where $\lambda=\hbar^2/2m$. The potential is smooth, confining, symmetric under relabelling and bounded below by $V_{\min}$. Imaginary time $\tau$ runs from $0$ to $\beta=1/k_BT$. Fix a reference configuration $R^*$ in which no two particles coincide, and define

$$\rho_F(R,R^*;\tau)=\sum_P \operatorname{sgn}(P)\,\langle R|e^{-\tau H}|PR^*\rangle. \tag{1}$$

The sum runs over the $N!$ permutations of the labels, and the matrix elements are those of distinguishable particles. With this normalisation the partition function is $Z=\frac{1}{N!}\int\rho_F(R,R;\beta)\,dR$. Differentiating (1) gives the Bloch equation and its initial condition:

$$\partial_\tau\rho_F=-H\rho_F,\qquad \rho_F(R,R^*;0)=\sum_P\operatorname{sgn}(P)\,\delta(R-PR^*). \tag{2}$$

The *nodes* are the points $(R,\tau)$ where $\rho_F(R,R^*;\tau)=0$. They divide space-time into connected regions of fixed sign, the *nodal cells*. We take the cell walls to be regular enough for integration by parts.

> **Predict.** Once its walls are known, does the solution inside one cell need any information from the other cells?

It does not. Let $\phi$ be the difference of two square-integrable solutions that share their initial data in the cell and vanish on its walls. Integrate over the cross-section of the cell at time $\tau$. The wall motion and the surface term contribute nothing, because $\phi=0$ there, so

$$\frac{d}{d\tau}\int\phi^2\,dR=-2\int\left(\lambda|\nabla\phi|^2+V\phi^2\right)dR\le-2V_{\min}\int\phi^2\,dR.$$

Thus $e^{2V_{\min}\tau}\int\phi^2\,dR$ starts at zero and cannot grow, which forces $\phi=0$.

By the Feynman–Kac formula, a sum over paths that are discarded on touching the walls solves this same problem. Uniqueness makes it equal to $\rho_F$, cell by cell:

$$\rho_F(R,R^*;\beta)=\sum_P\operatorname{sgn}(P)\int_{PR^*\to R}^{\text{restricted}}\mathcal DR\;e^{-S},\qquad S=\int_0^\beta\left(\frac{|\dot R|^2}{4\lambda}+V\right)d\tau. \tag{3}$$

Here "restricted" means $\rho_F(R(\tau),R^*;\tau)\ne0$ for $0<\tau\le\beta$. Equation (3) is the restricted-path identity.

> **Predict.** Put $R=R^*$. Which permutations still contribute?

Along a restricted path, $\rho_F$ keeps its sign. Near $PR^*$ at short times the term $P$ dominates (1), so the sign starts as $\operatorname{sgn}(P)$. It ends positive, because $\rho_F(R^*,R^*;\beta)$ is $1/N!$ times the squared norm of $e^{-\beta H/2}\sum_P\operatorname{sgn}(P)|PR^*\rangle$. Hence only even permutations survive on the diagonal, and every path has the positive weight $e^{-S}$.

## 2. The smallest model

Three is the smallest particle number with an even permutation other than the identity. Four is the smallest number of sites on which three polarised fermions can move.

Take three spin-polarised electrons in a model two-dimensional semiconductor channel, confined to four quantum dots at the corners of a square. Number the dots $0,1,2,3$ around the square. Each dot has one orbital of zero energy. Each edge carries a hopping matrix element $-J$, with an assumed value $J$ = 0.1 meV. The electrons do not interact until Section 7.

A configuration $R=(r_1,r_2,r_3)$ lists the dots of electrons 1, 2 and 3, so there are $4^3=64$ configurations, and integrals over $R$ become sums. Choose $R^*=(0,1,2)$.

Let the matrix $A$ have entry 1 between configurations that differ by one hop along an edge, and 0 otherwise. Then $H=-JA$, and with $x=\tau J$,

$$e^{-\tau H}=\sum_{\ell=0}^\infty\frac{x^\ell}{\ell!}A^\ell .$$

The entries of $A^\ell$ count walks of $\ell$ hops. Each such walk has the positive weight $x^\ell/\ell!$, which takes the place of $e^{-S}$.

> **Predict.** Motion on a square factorises into a horizontal and a vertical two-site problem. What is the one-electron propagator?

Each two-site factor gives $c=\cosh x$ for ending on the starting side and $s=\sinh x$ for ending on the other. The propagators to the same, an adjacent and the opposite dot are therefore $c^2$, $cs$ and $s^2$.

## 3. The unrestricted sum

For independent electrons, (1) is the determinant of the one-electron propagators. On the diagonal,

$$\rho_F(R^*,R^*;\tau)=\det\begin{pmatrix}c^2&cs&s^2\\ cs&c^2&cs\\ s^2&cs&c^2\end{pmatrix}=W_{\rm even}-W_{\rm odd}.$$

The identity contributes $c^6$, and each of the two three-cycles contributes $c^2s^4$. The two exchanges of adjacent electrons have weight $c^4s^2$ each, and the exchange across the square has weight $c^2s^4$. Thus

$$W_{\rm even}=c^6+2c^2s^4,\qquad W_{\rm odd}=2c^4s^2+c^2s^4 .$$

> **Predict.** Both sums grow as $e^{6x}$. How fast does their difference grow?

It grows as $e^{2x}$, because $c^2-s^2=1$ gives

$$\rho_F(R^*,R^*;\tau)=c^2(c^2-s^2)^2=\cosh^2x. \tag{4}$$

The $4\cdot3\cdot2=24$ configurations without double occupancy are related to $R^*$ by rotation and relabelling, so $Z=24c^2/3!=4\cosh^2x$ at $x=\beta J$. As a check, the one-electron levels are $-2J,0,0,2J$. Leaving one level empty gives the total energies $2J,0,0,-2J$, and hence the same $Z$.

## 4. The nodal cells

Antisymmetry makes $\rho_F$ vanish on the 40 configurations in which electrons share a dot. These are the *coincidence nodes*.

> **Predict.** How many of the other 24 configurations can be reached from $R^*$ without stepping on a coincidence node?

Twelve can be reached. Each configuration allows two hops, one from either neighbour of the empty dot. Repeating the forward hop, $r\to r+1$ modulo 4, generates this sequence:

| $n$ | $R_n$ | $n$ | $R_n$ | $n$ | $R_n$ |
|---|---|---|---|---|---|
| 0 | (0,1,2) | 4 | (1,2,0) | 8 | (2,0,1) |
| 1 | (0,1,3) | 5 | (1,3,0) | 9 | (3,0,1) |
| 2 | (0,2,3) | 6 | (2,3,0) | 10 | (3,0,2) |
| 3 | (1,2,3) | 7 | (2,3,1) | 11 | (3,1,2) |

The next hop returns to $R_0=R^*$, so these configurations form a ring of twelve. Its members $R_4$ and $R_8$ are the two three-cycles of $R^*$. Exchanging labels 1 and 2 produces a second ring, which holds the remaining twelve configurations, including the three odd permutations of $R^*$.

To look for further nodes, write $f_n=\rho_F(R_n,R^*;\tau)$ and expand the determinants as in Section 3:

$$f_0=c^2,\qquad f_1=cs,\qquad f_2=s^2,\qquad f_3=cs,\qquad f_{n+4}=f_n. \tag{5}$$

The last relation holds because $R_{n+4}$ is an even relabelling of $R_n$. For $x>0$, $\rho_F$ is therefore positive on the first ring and negative on the second. The two rings are the nodal cells, and no hop joins them directly.

## 5. The restricted sum

Every hop off the first ring lands where $\rho_F=0$. The Bloch equation therefore closes within the cell:

$$\frac{df_n}{dx}=f_{n-1}+f_{n+1}, \tag{6}$$

with indices modulo 12. Initially $f_n=1$ for $n=0,4,8$, and $f_n=0$ otherwise. This finite linear system has a unique solution, which is the lattice form of the uniqueness argument in Section 1.

The Fourier modes $e^{i\pi kn/6}$ diagonalise the right side of (6), with eigenvalues $2\cos(\pi k/6)$. The total weight of walks that stay on the ring and end $n$ places from their start is thus

$$K_n=\frac1{12}\sum_{k=0}^{11}e^{2x\cos(\pi k/6)}\cos\frac{\pi kn}{6}.$$

For this model, identity (3) states that $f_n=K_n+K_{n-4}+K_{n-8}$.

> **Predict.** Which Fourier modes survive the sum over the three starting points?

The sum multiplies mode $k$ by $1+e^{-2\pi ik/3}+e^{-4\pi ik/3}$. This factor is 3 for $k=0,3,6,9$ and zero otherwise, so

$$K_n+K_{n-4}+K_{n-8}=\frac14\left[e^{2x}+(-1)^ne^{-2x}+2\cos\frac{\pi n}{2}\right].$$

For $n=0,1,2,3$ the right side is $c^2$, $cs$, $s^2$, $cs$, in agreement with (5). The second ring gives the same values with a minus sign, and both sides of (3) vanish on the nodes. The identity therefore holds at all 64 configurations.

On the diagonal, the identity permutation and each three-cycle contribute, respectively,

$$K_0=\tfrac16\left[\cosh2x+2\cosh(\sqrt3\,x)+2\cosh x+1\right],$$

$$K_4=K_8=\tfrac16\left[\cosh2x-\cosh(\sqrt3\,x)-\cosh x+1\right].$$

Both are positive for $x>0$, being sums of positive walk weights. They add up to

$$K_0+2K_4=\tfrac12(\cosh2x+1)=\cosh^2x,$$

which reproduces (4) with no negative path.

> **Predict.** The restriction removed all of $W_{\rm odd}$. Why is the total unchanged?

Take any walk that touches a node, and find the first meeting of two electrons. Exchange their labels on the part of the walk before that meeting. The end point and the number of hops stay the same, while the starting permutation changes parity. Repeating the operation restores the original walk, so the discarded walks cancel in pairs. Every odd walk ending at $R^*$ is discarded, since it starts on the second ring. Hence the discarded even weight is

$$W_{\rm even}-(K_0+2K_4)=W_{\rm odd}.$$

## 6. Numbers

Set $x=J/k_BT$. Define the mean sign $\sigma$ of the unrestricted sum and the share $p$ of three-cycles in the restricted sum:

$$\sigma=\frac{W_{\rm even}-W_{\rm odd}}{W_{\rm even}+W_{\rm odd}}=\frac1{c^4+2c^2s^2+3s^4},\qquad p=\frac{2K_4}{K_0+2K_4}.$$

> **Predict.** What happens to $\sigma$ and $p$ on cooling?

At large $x$, both $c$ and $s$ approach $e^x/2$, so $\sigma$ falls as $\frac83e^{-4x}$. The term $\cosh2x$ dominates both $K_0$ and $K_4$, so the three even permutations acquire equal weights and $p\to2/3$. At small $x$, $K_4$ begins with $x^4/4!$, the weight of the single four-hop walk from $R_4$ to $R_0$.

With the assumed $J$, the model gives:

| $T$ (K) | $x$ | $W_{\rm even}$ | $W_{\rm odd}$ | $K_0$ | $2K_4$ | $\rho_F$ | $\sigma$ | $p$ |
|---|---|---|---|---|---|---|---|---|
| 2 | 0.580 | 2.996 | 1.620 | 1.366 | 0.010 | 1.376 | 0.298 | 0.00734 |
| 1 | 1.16 | 55.291 | 52.221 | 2.874 | 0.197 | 3.071 | 0.0286 | 0.0641 |
| 0.5 | 2.32 | 52678.656 | 52652.220 | 19.811 | 6.624 | 26.435 | 2.51 × 10⁻⁴ | 0.251 |

At 0.5 K, the unrestricted sum obtains $\rho_F$ as the difference of two numbers, each more than a thousand times larger than the result. The restricted sum obtains it by adding two positive numbers, with three-cycles supplying 25.1 percent.

## 7. What carries over to the general statement

> **Predict.** Add pair energies $U$ on the same dot, $V_1$ on adjacent dots and $V_2$ on opposite dots. Do the nodes move?

They stay in place. Every configuration on either ring has two adjacent pairs and one opposite pair, so $\rho_F$ is multiplied by $e^{-\tau(2V_1+V_2)}$. The energy $U$ acts where $\rho_F$ vanishes and drops out. The cells and the share $p$ are unchanged.

> **Predict.** Are coincidences also the complete set of nodes for $N$ particles on a line?

They are. The ordered sector $z_1<\dots<z_N$ of the particle coordinates is bounded by coincidences, where $\rho_F=0$, and it contains one of the points $PR^*$. The uniqueness argument, applied to this sector, gives $\rho_F$ as $\operatorname{sgn}(P)$ times a sum of positive weights. There is then no node inside the sector. Coincidence nodes thus make (3) exact on a line for every potential allowed in Section 1, and on the diagonal the identity permutation alone survives.

On the square, walks without coincidences preserve the *cyclic* order. Each cell then contains three starting points, which share one sign because three-cycles are even.

> **Predict.** Return to non-interacting electrons and add a hopping element $-J$ between dots 1 and 3. Do coincidences still separate the signs?

They do not, because the walk

$$(0,1,2)\to(0,3,2)\to(1,3,2)\to(1,0,2)$$

now exchanges two electrons without a meeting. The new bond joins $R_0$ to an odd relabelling of $R_2$, and $R_2$ to an odd relabelling of $R_0$. From $R_1$ and $R_3$ it leads to coincidences. With primes denoting $d/dx$, the Bloch equation becomes

$$f_0'=f_1+f_3-f_2,\qquad f_2'=f_1+f_3-f_0,\qquad f_1'=f_3'=f_0+f_2 .$$

It follows that $f_0-f_2=e^x$. The sum $u=f_0+f_2$ obeys $u''+u'-4u=0$, with $u(0)=1$ and $u'(0)=-1$. Therefore

$$f_2=\frac12\left[e^{-x/2}\left(\cosh\frac{\sqrt{17}\,x}{2}-\frac1{\sqrt{17}}\sinh\frac{\sqrt{17}\,x}{2}\right)-e^x\right].$$

This function starts as $-x$ and is positive at large $x$, since $(\sqrt{17}-1)/2>1$. It passes through zero at $x$ = 1.73. At that imaginary time a node crosses the configuration $(0,2,3)$, in which no electrons coincide. Once particles can pass around one another, the nodes can thus move with $\tau$, and the restriction in (3) has to be evaluated with $\rho_F(R(\tau),R^*;\tau)$ at each time along the path.